# Finding a thin film's thickness from a photoemission intensity ratio: test program

```python
"""Film thickness from a photoemission intensity ratio.

Result under test: d = L cos(theta) ln(1 + R/R0), so that L = 3 nm,
theta = 0 and R = R0 give d = L ln 2, about 2.08 nm.
  d      film thickness (nm)
  L      attenuation length of both lines in the film (nm)
  theta  emission angle from the surface normal
  R      film/substrate intensity ratio of the covered sample
  R0     same ratio for separate thick bulk samples
The independent side integrates the survival law dP/ds = -P/L
numerically and finds d by root search; it uses no exponential formula.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

L = 3.0                # nm, both lines in the film
L_SUBSTRATE = 2.2      # nm, substrate line inside the substrate
FILM_EMISSION = 2.0    # emission per depth, arbitrary units
SUB_EMISSION = 5.0     # emission per depth, arbitrary units
THICK = 40.0           # bulk sample depth in attenuation lengths


def march(emission, length, cosine, depth, survival=1.0):
    """Integrate signal and survival down through one layer."""
    def rates(z, y):
        return [emission * y[1], -y[1] / (length * cosine)]
    sol = solve_ivp(rates, (0.0, depth), [0.0, survival],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def intensities(d, cosine=1.0, l_film=L, l_sub=L):
    """Film, substrate, bulk film and bulk substrate intensities.

    l_film, l_sub: attenuation lengths, inside the film, of the
    film line and of the substrate line.
    """
    film = march(FILM_EMISSION, l_film, cosine, d)[0]
    passed = march(0.0, l_sub, cosine, d)[1]
    deep = THICK * L_SUBSTRATE
    sub = march(SUB_EMISSION, L_SUBSTRATE, cosine, deep, passed)[0]
    film0 = march(FILM_EMISSION, l_film, cosine, THICK * l_film)[0]
    sub0 = march(SUB_EMISSION, L_SUBSTRATE, cosine, deep)[0]
    return film, sub, film0, sub0


def relative_ratio(d, **kw):
    film, sub, film0, sub0 = intensities(d, **kw)
    return (film / sub) / (film0 / sub0)


def find_thickness(target, **kw):
    return brentq(lambda d: relative_ratio(d, **kw) - target,
                  0.05, 12.0, xtol=1e-11)


def formula(ratio, length=L, cosine=1.0):
    return length * cosine * np.log(1.0 + ratio)


# Main result, and the general formula at other ratios and angles
d_num = find_thickness(1.0)
d_formula = formula(1.0)
assert abs(d_num - d_formula) < 1e-6
assert abs(d_num - 2.08) < 0.005
for ratio in (0.3, 2.5):
    for angle in (0.0, 40.0):
        c = np.cos(np.radians(angle))
        found = find_thickness(ratio, cosine=c)
        assert abs(found - formula(ratio, cosine=c)) < 1e-6

# Each line keeps half of its own bulk intensity
film, sub, film0, sub0 = intensities(d_num)
assert abs(film / film0 - 0.5) < 1e-6
assert abs(sub / sub0 - 0.5) < 1e-6

# Sensitivity to the ratio and to the attenuation length
slope = (find_thickness(1.01) - find_thickness(0.99)) / 0.02
assert abs(slope - L / 2) < 1e-3
d_ratio_up = find_thickness(1.05)
d_length_up = find_thickness(1.0, l_film=1.1 * L, l_sub=1.1 * L)
assert abs(d_length_up / d_num - 1.1) < 1e-6

# Unequal lengths: mean-length rule, with a quadratic remainder
d_unequal = find_thickness(1.0, l_film=3.3, l_sub=3.0)
d_mean_rule = np.log(2.0) * (3.3 + 3.0) / 2
assert abs(d_unequal - d_mean_rule) < 0.01
err_wide = find_thickness(1.0, l_film=2.7, l_sub=3.3) - d_formula
err_half = find_thickness(1.0, l_film=2.85, l_sub=3.15) - d_formula
assert abs(err_wide / err_half - 4.0) < 0.1

# Tilt of the closed film
cos60 = np.cos(np.radians(60.0))
ratio_tilt = relative_ratio(d_num, cosine=cos60)
assert abs(ratio_tilt - 3.0) < 1e-5

# Islands that mimic the closed film at normal emission
ISLAND = 4.0           # nm, island height


def island_ratio(cover, cosine):
    """Side-by-side covered and bare areas, no shadowing by edges."""
    f, s, f0, s0 = intensities(ISLAND, cosine=cosine)
    return (cover * f / f0) / (1.0 - cover + cover * s / s0)


cover = brentq(lambda c: island_ratio(c, 1.0) - 1.0, 0.01, 0.99)
cover_formula = 1.0 / (2.0 * (1.0 - np.exp(-ISLAND / L)))
assert abs(cover - cover_formula) < 1e-6
mean_island = cover * ISLAND
island_tilt = island_ratio(cover, cos60)
assert mean_island > d_num
assert island_tilt < ratio_tilt

print(f"Attenuation length in film L: {L:.1f} nm")
print(f"Substrate's own attenuation length: {L_SUBSTRATE:.1f} nm")
print(f"Film emission per depth: {FILM_EMISSION:.1f} arb. units")
print(f"Substrate emission per depth: {SUB_EMISSION:.1f} arb. units")
print(f"Bulk reference ratio R0: {film0 / sub0:.4f} (no unit)")
print(f"Ratio R of covered sample: {film / sub:.4f} (no unit)")
print(f"ln 2: {np.log(2.0):.6f} (no unit)")
print(f"Thickness from formula: {d_formula:.4f} nm")
print(f"Thickness from integration: {d_num:.4f} nm")
print(f"Thickness, main result: {10 * d_num:.2f} angstrom")
print(f"Film line / its bulk value: {film / film0:.4f} (no unit)")
print(f"Substrate line / its bulk value: {sub / sub0:.4f} (no unit)")
print(f"Slope dd/d(R/R0) at R = R0: {slope:.4f} nm")
print(f"Thickness if R/R0 = 1.05: {d_ratio_up:.4f} nm")
print(f"Shift for R/R0 = 1.05: {d_ratio_up - d_num:.4f} nm")
print(f"Thickness if L is 10 % larger: {d_length_up:.4f} nm")
print(f"Shift for L 10 % larger: {d_length_up - d_num:.4f} nm")
print(f"Film line 3.3 nm, substrate line 3.0 nm: {d_unequal:.4f} nm")
print(f"Mean-length rule for that case: {d_mean_rule:.4f} nm")
print(f"R/R0 of closed film at 60 degrees: {ratio_tilt:.4f} (no unit)")
print(f"Island height: {ISLAND:.1f} nm")
print(f"Island coverage giving R = R0: {cover:.4f} (no unit)")
print(f"Mean thickness of islands: {mean_island:.4f} nm")
print(f"R/R0 of islands at 60 degrees: {island_tilt:.4f} (no unit)")
print("PASS")
```

Output:

```
Attenuation length in film L: 3.0 nm
Substrate's own attenuation length: 2.2 nm
Film emission per depth: 2.0 arb. units
Substrate emission per depth: 5.0 arb. units
Bulk reference ratio R0: 0.5455 (no unit)
Ratio R of covered sample: 0.5455 (no unit)
ln 2: 0.693147 (no unit)
Thickness from formula: 2.0794 nm
Thickness from integration: 2.0794 nm
Thickness, main result: 20.79 angstrom
Film line / its bulk value: 0.5000 (no unit)
Substrate line / its bulk value: 0.5000 (no unit)
Slope dd/d(R/R0) at R = R0: 1.5000 nm
Thickness if R/R0 = 1.05: 2.1535 nm
Shift for R/R0 = 1.05: 0.0741 nm
Thickness if L is 10 % larger: 2.2874 nm
Shift for L 10 % larger: 0.2079 nm
Film line 3.3 nm, substrate line 3.0 nm: 2.1802 nm
Mean-length rule for that case: 2.1834 nm
R/R0 of closed film at 60 degrees: 3.0000 (no unit)
Island height: 4.0 nm
Island coverage giving R = R0: 0.6790 (no unit)
Mean thickness of islands: 2.7159 nm
R/R0 of islands at 60 degrees: 1.7159 (no unit)
PASS
```
